# Electronic thermal conductivity when electrons and lattice differ in temperature

**Student:** A laser pulse heats the electrons of a gold contact film to $T_e$ while the lattice stays at $T_l$. How can one conductivity serve two temperatures?

**Lecturer:** Define it by the electronic heat flux, $q=-\kappa\,dT_e/dz$. The premises are these. The electrons have a local Fermi-Dirac distribution at $T_e$, and the phonons a thermal, isotropic one at $T_l$. Collisions relax the electrons in a time $\tau$. Temperatures change little over one mean free path and during one $\tau$. Until Problem 5 we also take $k_BT_e\ll E_F$.

## Problem 1: From a temperature gradient to a heat flux

*Show that $\kappa=\tfrac13 v_F^2C_e\tau$ with $C_e=\gamma T_e$, and find $\gamma$ for free electrons.*

**Solution.**

**Lecturer:** Let $x=(E-\mu)/k_BT_e$ and $f=1/(e^x+1)$. Treat the density of states per volume $g$, the speed $v_F$ and $\tau$ as constant across the thermal window around $\mu$. At fixed $\mu$,

$$\frac{\partial f}{\partial T_e}=\frac{x}{T_e}\,h(x),\qquad h(x)=\frac{e^x}{(e^x+1)^2}.$$

The gradient shifts the distribution by $\delta f=-\tau v_z(\partial f/\partial T_e)\,dT_e/dz$. Each electron carries the heat $E-\mu$, and the average of $v_z^2$ over directions is $v_F^2/3$. Hence

$$q=-\frac{v_F^2\tau}{3}\,g\,k_B^2T_e\int_{-\infty}^{\infty}x^2h(x)\,dx\;\frac{dT_e}{dz}.$$

The integral is $\pi^2/3$. The heat capacity per volume contains the same integral:

$$C_e=\int g\,(E-\mu)\frac{\partial f}{\partial T_e}\,dE=\frac{\pi^2}{3}g\,k_B^2T_e=\gamma T_e .$$

Dividing one by the other gives $\kappa=\tfrac13v_F^2C_e\tau$.

**Student:** You left out the electric field. The film carries no net current, so shouldn't a field build up and change the answer?

**Lecturer:** Test it with the integrals. The electric current driven by the gradient contains $\int x\,h(x)\,dx$. Since $h$ is even, this integral vanishes. With $g$, $v_F$ and $\tau$ constant across the window, no field is needed to stop the current.

**Student:** And the gradient of $T_l$?

**Lecturer:** The local distribution $f$ depends on $T_e$ and $\mu$, so $dT_l/dz$ does not enter $\delta f$. The lattice temperature can enter through $\tau$.

For free electrons the density $n$ grows as $E_F^{3/2}$, so $g=dn/dE_F=3n/(2E_F)$. Therefore

$$\gamma=\frac{\pi^2nk_B^2}{2E_F},\qquad n=\frac{(2m_eE_F)^{3/2}}{3\pi^2\hbar^3},\qquad v_F^2=\frac{2E_F}{m_e}.$$

## Problem 2: Two temperatures in one collision rate

*Show that phonons contribute a rate $BT_l$ and electron-electron collisions a rate $AT_e^2$ at the Fermi level.*

**Solution.**

**Lecturer:** Start with a phonon mode of frequency $\omega$ and occupation $N=1/(e^{\hbar\omega/k_BT_l}-1)$. Add the scattering out of an electron state and the scattering back into it. Emission then contributes $N+1-f(E-\hbar\omega)$, and absorption contributes $N+f(E+\hbar\omega)$. Their sum is

$$2N+1+f(E+\hbar\omega)-f(E-\hbar\omega).$$

**Student:** There are electron occupations in that sum. Doesn't $T_e$ come back in?

**Lecturer:** The difference of the two occupations lies between $-1$ and $0$, whatever $T_e$ is. The sum therefore lies between $2N$ and $2N+1$. For $k_BT_l\gg\hbar\omega$ both bounds approach $2k_BT_l/\hbar\omega$. If this condition holds for the modes that scatter, and the coupling does not change with temperature, the total is $BT_l$.

For electron-electron collisions, put the first electron at $E=\mu$. It meets a partner at $x_2$, and the two leave at $x_3$ and $x_2-x_3$, as energy conservation demands. The partner's state must be full and both final states empty. With a constant matrix element and constant $g$, the rate is proportional to $(k_BT_e)^2J$, where

$$J=\int dx_2\,f(x_2)\int dx_3\,[1-f(x_3)]\,[1-f(x_2-x_3)].$$

The inner integral equals $x_2/(1-e^{-x_2})$. This leaves

$$J=\int_{-\infty}^{\infty}\frac{x_2}{2\sinh x_2}\,dx_2=\frac{\pi^2}{4}.$$

**Student:** For phonons you counted scattering back in. Here you haven't.

**Lecturer:** At $E=\mu$ the state is half filled. Detailed balance then makes the rate in equal to the rate out, so including it doubles the coefficient and leaves the power of $T_e$ unchanged. We put the coefficient into $A$ and take these collisions to relax the heat current. If the two processes act independently, their rates add:

$$\frac1\tau=AT_e^2+BT_l .$$

## Problem 3: The conductivity and its phonon limit

*Combine the two results. Find $\kappa$ when phonon scattering dominates.*

**Solution.**

**Lecturer:** Insert $C_e$ and $\tau$:

$$\kappa(T_e,T_l)=\frac{v_F^2\gamma T_e}{3(AT_e^2+BT_l)} .$$

Now define

$$\kappa_0=\frac{v_F^2\gamma}{3B},\qquad T_p=\sqrt{\frac{BT_l}{A}} .$$

Taking $BT_l$ out of the denominator gives the same formula as

$$\kappa=\kappa_0\,\frac{T_e}{T_l}\,\frac{1}{1+(T_e/T_p)^2}.$$

For $T_e\ll T_p$ the last factor tends to 1, and $\kappa\to\kappa_0T_e/T_l$.

**Student:** So $\kappa_0$ is the ordinary conductivity at $T_e=T_l$?

**Lecturer:** It is the phonon-limited part of the answer. At equal temperatures the full formula gives

$$\kappa_{\rm eq}=\frac{\kappa_0}{1+AT_l/B},$$

which is smaller than $\kappa_0$. The two agree in the limit $AT_l\ll B$.

**Student:** Why should hotter electrons conduct better at all? They collide at least as often.

**Lecturer:** In the phonon limit the collision rate is fixed by $T_l$, while the heat capacity grows as $T_e$. Each electron travels as far as before, and the gas carries more heat per kelvin of difference.

## Problem 4: The peak and the fall behind it

*Locate the maximum of $\kappa$ at fixed $T_l$, find its height, and describe what follows.*

**Solution.**

**Lecturer:** Differentiate:

$$\frac{\partial\kappa}{\partial T_e}=\frac{v_F^2\gamma}{3}\,\frac{BT_l-AT_e^2}{(AT_e^2+BT_l)^2}.$$

The sign changes from plus to minus at $T_e=T_p$. There the two collision rates are equal, and

$$\kappa_{\max}=\frac{\kappa_0T_p}{2T_l}=\frac{v_F^2\gamma}{6\sqrt{ABT_l}} .$$

A warmer lattice moves the peak up in temperature as $\sqrt{T_l}$ and lowers it as $1/\sqrt{T_l}$.

For $T_e\gg T_p$ the conductivity becomes

$$\kappa\to\frac{v_F^2\gamma}{3AT_e},$$

and $T_l$ has dropped out.

**Student:** How far past the peak must I go before I may write $1/T_e$?

**Lecturer:** Let $s=T_e/T_p$. The ratio of the full formula to the $1/T_e$ law is $s^2/(1+s^2)$. At $s=3$ it is $9/10$.

There is also a symmetry. The function $s/(1+s^2)$ keeps its value when $s$ becomes $1/s$. The temperature $T_e=T_l$ therefore has a partner with the same conductivity, at

$$T_e=\frac{T_p^2}{T_l}=\frac BA .$$

At this electron temperature $\kappa$ has returned to $\kappa_{\rm eq}$, and the return temperature does not depend on $T_l$.

**Student:** Then past the peak, a hotter hot side would send less heat through a slab?

**Lecturer:** Work it out for a slab of thickness $L$ with uniform $T_l$, in steady state, with no energy passed to the lattice. Let its faces have electron temperatures $T_2>T_1$. The flux is the same at every depth, so

$$qL=\int_{T_1}^{T_2}\kappa\,dT_e=\frac{\kappa_0B}{2A}\ln\frac{1+T_2^2/T_p^2}{1+T_1^2/T_p^2}.$$

This rises with $T_2$ because $\kappa$ is positive. Past the peak it rises by less for each added kelvin.

**Student:** Does a higher $\kappa$ below the peak at least mean that a warm spot spreads faster?

**Lecturer:** For a small temperature disturbance, spreading is set by the diffusivity

$$D=\frac{\kappa}{\gamma T_e}=\frac{v_F^2}{3(AT_e^2+BT_l)} .$$

The heat capacity has cancelled. So $D$ falls as $T_e$ rises, below the peak as well, and at $T_p$ it is half its low-$T_e$ value.

## Problem 5: Past the degenerate regime

*Find the power law of $\kappa$ for $T_e\gg T_F=E_F/k_B$ and join it to the formula of Problem 3.*

**Solution.**

**Student:** Why can't the $1/T_e$ law simply continue?

**Lecturer:** It used $C_e=\gamma T_e$, a fixed speed and a rate growing as $T_e^2$. All three rest on $k_BT_e\ll E_F$. For a classical electron gas of fixed density, $C_e=\tfrac32nk_B$ and the mean square speed is $3k_BT_e/m_e$.

For the collision rate, a strong deflection requires a Coulomb energy comparable with the kinetic energy. The impact parameter then scales as $v^{-2}$ and the cross-section as $v^{-4}$. With the Coulomb logarithm held constant, the rate $n\sigma v$ scales as $v^{-3}$, or $T_e^{-3/2}$. The product of heat capacity, squared speed and collision time gives the Spitzer law:

$$\kappa\propto T_e^0\cdot T_e\cdot T_e^{3/2}=T_e^{5/2}.$$

To join the regimes, let $\theta=T_e/T_F$ and interpolate each factor:

- Heat capacity: $\gamma T_e\,(1+\pi^4\theta^2/9)^{-1/2}$. For large $\theta$ this becomes $\tfrac32nk_B$.
- Squared speed: $v_F^2\,(1+25\theta^2/4)^{1/2}$. The bracket follows the mean energy from $\tfrac35E_F$ to $\tfrac32k_BT_e$.
- Collision rate: $(AT_e^2+BT_l)\,(1+25\theta^2/4)^{-3/4}(1+\theta^2/w)^{-1}$. For large $\theta$ this falls as $\theta^{-3/2}$.

The number $w$ is an assumed parameter of the model, set to 0.44. Multiplying the factors gives an interpolation of the Anisimov-Rethfeld form:

$$\kappa=\frac{v_F^2\gamma T_e}{3(AT_e^2+BT_l)}\;\frac{(1+25\theta^2/4)^{5/4}\,(1+\theta^2/w)}{(1+\pi^4\theta^2/9)^{1/2}} .$$

**Student:** Your squared speed tends to $5k_BT_e/m_e$. You just told me $3k_BT_e/m_e$.

**Lecturer:** Correct. I kept $v_F^2$ at low temperature, because the heat carriers there sit at the Fermi surface. The mean square speed of the whole degenerate gas is $\tfrac35v_F^2$. The interpolation is therefore built to reproduce the Spitzer power, and its Spitzer coefficient is a model value.

**Student:** Does the turn from falling to rising happen at $T_F$?

**Lecturer:** Compute the local exponent $p=d\ln\kappa/d\ln T_e$ at fixed $T_l$. With $\theta_p=T_p/T_F$,

$$p=\frac{\theta_p^2-\theta^2}{\theta_p^2+\theta^2}+\frac{5\theta^2/2}{\theta^2+4/25}+\frac{2\theta^2}{\theta^2+w}-\frac{\theta^2}{\theta^2+9/\pi^4}.$$

For large $\theta$ the terms tend to $-1+\tfrac52+2-1=\tfrac52$. A minimum of $\kappa$ lies where $p$ passes through zero from below. We need numbers to place it.

## Problem 6: Gold

*For gold, take $A=$ 1.2 × 10⁷ K$^{-2}$ s$^{-1}$, $B=$ 1.23 × 10¹¹ K$^{-1}$ s$^{-1}$ and a lattice at 300 K. Find the peak, the return temperature and the minimum, and tabulate $\kappa$.*

**Solution.**

**Lecturer:** Begin with what follows from $A$ and $B$ alone. The peak of the degenerate formula lies at

$$T_p=\sqrt{BT_l/A},$$

which is 1754 K. The conductivity returns to its equilibrium value at $B/A$, or 1.025 × 10⁴ K. With the lattice at 600 K instead, the peak moves to 2480 K and its height drops by a factor of 1.41.

**Student:** And the conductivity itself? You have no $v_F$ and no $\gamma$.

**Lecturer:** For those we use a free-electron model with an assumed Fermi energy of 5.5 eV. The conductivities below belong to this model. It gives

- $T_F=$ 6.38 × 10⁴ K,
- $v_F=$ 1.39 × 10⁶ m/s,
- $\gamma=$ 62.5 J m$^{-3}$ K$^{-2}$,
- $\kappa_0=$ 328 W m$^{-1}$ K$^{-1}$.

At equal temperatures the electron-electron rate is 2.93 % of the phonon rate, and $\kappa_{\rm eq}$ is 319 W m$^{-1}$ K$^{-1}$. At the peak the degenerate formula gives 958 W m$^{-1}$ K$^{-1}$, which is 3.01 times as much.

**Student:** Does the interpolation spoil the peak you found?

**Lecturer:** Setting $p=0$ near $\theta_p$ puts its peak at 1766 K, within one percent of $T_p$. The second zero of $p$ is the minimum, at 2.30 × 10⁴ K. This is 0.360 $T_F$, so in this model the rise begins below the Fermi temperature. At $T_F$ the local exponent is 1.63, and at $10\,T_F$ it is 2.49. The $T_e^{5/2}$ law is thus the limit for $T_e\gg T_F$.

The table gives conductivities in W m$^{-1}$ K$^{-1}$ at the first lattice temperature.

| Electron temperature | $T_e$ in K | Degenerate formula | Interpolation |
|---|---|---|---|
| $T_l$ | 300 | 319 | 319 |
| $T_p$ | 1750 | 958 | 962 |
| $3T_p$ | 5260 | 575 | 594 |
| $B/A$ | 1.02 × 10⁴ | 319 | 359 |
| minimum | 2.30 × 10⁴ | 146 | 255 |
| $T_F$ | 6.38 × 10⁴ | 52.6 | 596 |

**Student:** In the fourth row the interpolation no longer returns to the equilibrium value.

**Lecturer:** The symmetry belongs to the degenerate formula. The extra factor at $B/A$ is 1.13, and it multiplies the returned value. The result $T_e=B/A$ therefore carries the premise $T_e\ll T_F$.

**Student:** My film is thin. When may I use any of this?

**Lecturer:** Use the premise about the mean free path, $\ell=v_F\tau$. In the model $\ell$ is 36.6 nm at equal temperatures and 18.8 nm at the peak, where $\tau$ is 13.6 fs. The temperature must vary little over that distance and during that time.

**Student:** So in order: $\kappa$ first rises as $\kappa_0T_e/T_l$, since the heat capacity grows while phonons set the collision rate. It peaks where the two rates are equal and falls towards $1/T_e$ as electron-electron collisions take over. Below $T_F$ it turns upward again, and far above $T_F$ it follows $T_e^{5/2}$.

**Lecturer:** Yes, at fixed $T_l$ and with $T_l\ll T_p\ll T_F$, so that the regimes are separated.